**g values of the tetragonal t2g^5 doublet and their test relation**

With $x=\delta/\zeta$, $\delta=\varepsilon(xy)-\varepsilon(xz,yz)$, spin-orbit constant $\zeta>0$, orbital reduction factor $\kappa$ and $S=\sqrt{4x^2-4x+9}$, the ground doublet has $g_\parallel=-\kappa+(2+\kappa)(2x-1)/S$ and $|g_\perp|=1+(2x-1+4\kappa)/S$. The program asserts both formulas, and the relation obtained by eliminating $x$, against g tensors from numerical diagonalization for three values of $\kappa$. A five-electron Fock-space calculation asserts that cubic repulsion is constant within t2g^5, and that the g values and the splittings at 1 T agree with the one-electron result. Further assertions cover the cubic slopes, the zero of $g_\parallel$, the maximum of $|g_\perp|$, the strong-field limits and the first-order violation of the relation by $e_g$ mixing. The output shows that one pair of magnitudes $|g_\parallel|$, $|g_\perp|$ can be fitted by two different sets of $\kappa$ and $x$. It also shows that $e_g$ mixing can leave the relation nearly satisfied while shifting the fitted $x$. The full d shell is treated with independent electrons, without repulsion.

## Check in Python

```python
"""
Ground Kramers doublet of t2g^5 in a tetragonal field with spin-orbit coupling.
delta = e(xy) - e(xz,yz), zeta > 0, x = delta/zeta, S = sqrt(4x^2-4x+9).
Zeeman operator mu_B B.(kappa l + 2 s). Result under test:
  g_par  = -kappa + (2+kappa)(2x-1)/S      (sign = sign of det g)
  g_perp = 1 + (2x-1+4 kappa)/S            (magnitude)
and, for kappa = 1, the relation R = 0 with
  R = 3 g_perp^2 + g_par^2 - 2 g_perp g_par - 8 g_perp + 4 g_par.
Admixture of e_g orbitals at energy D gives, to first order in zeta/D,
  R = -8 sqrt(2) (zeta/D) a (sqrt(2) a - b)^3,
where a, b are the amplitudes of xy and of the xz,yz part in the pair.
Energies are in eV.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar

# Orbital angular momentum from spherical d functions, m = 2..-2
m_values = np.arange(2, -3, -1)
l_plus = np.zeros((5, 5), complex)
for col in range(1, 5):
    m = m_values[col]
    l_plus[col - 1, col] = np.sqrt(6 - m * (m + 1))
l_minus = l_plus.conj().T
l_sph = [(l_plus + l_minus) / 2, (l_plus - l_minus) / 2j,
         np.diag(m_values).astype(complex)]
r = 1 / np.sqrt(2)
# columns: xy, xz, yz, z2, x2-y2
real_orbitals = np.array([[-1j * r, 0, 0, 0, r],
                          [0, -r, 1j * r, 0, 0],
                          [0, 0, 0, 1, 0],
                          [0, r, 1j * r, 0, 0],
                          [1j * r, 0, 0, 0, r]])
l_real = [real_orbitals.conj().T @ l @ real_orbitals for l in l_sph]
spin = [np.array([[0, 1], [1, 0]], complex) / 2,
        np.array([[0, -1j], [1j, 0]]) / 2,
        np.array([[1, 0], [0, -1]], complex) / 2]


def one_electron(delta, zeta, kappa=1.0, e_g=None, g_s=2.0):
    """Hamiltonian and moment matrices; t2g only unless e_g is given."""
    n = 3 if e_g is None else 5
    levels = [delta, 0, 0] if e_g is None else [delta, 0, 0, e_g, e_g]
    h = np.kron(np.diag(levels), np.eye(2)).astype(complex)
    moments = []
    for l, s in zip(l_real, spin):
        h += zeta * np.kron(l[:n, :n], s)
        moments.append(kappa * np.kron(l[:n, :n], np.eye(2))
                       + g_s * np.kron(np.eye(n), s))
    return h, moments


def doublet_g(vectors, moments):
    """Signed g_par and |g_perp| from traces that ignore the basis choice."""
    M = [vectors.conj().T @ q @ vectors for q in moments]
    gg = np.array([[2 * np.trace(p @ q).real for q in M] for p in M])
    det_g = 4 * np.trace(M[0] @ M[1] @ M[2]).imag
    assert np.allclose(gg, np.diag(np.diag(gg)), atol=1e-8)
    assert abs(gg[0, 0] - gg[1, 1]) < 1e-8
    g_par = np.sign(det_g) * np.sqrt(max(gg[2, 2], 0.0))
    return g_par, np.sqrt(max(gg[0, 0], 0.0))


def numeric_g(x, kappa=1.0, e_g=None, g_s=2.0):
    """g values of the third Kramers pair, energies in units of zeta."""
    h, moments = one_electron(x, 1.0, kappa, e_g, g_s)
    return doublet_g(np.linalg.eigh(h)[1][:, 4:6], moments)


def formula_g(x, kappa=1.0):
    S = np.sqrt(4 * x * x - 4 * x + 9)
    return (-kappa + (2 + kappa) * (2 * x - 1) / S,
            1 + (2 * x - 1 + 4 * kappa) / S)


def residual(g, G):
    return 3 * G**2 + g**2 - 2 * G * g - 8 * G + 4 * g


def amplitudes(x):
    c = (2 * x - 1) / np.sqrt(4 * x * x - 4 * x + 9)
    return np.sqrt((1 + c) / 2), np.sqrt((1 - c) / 2)


def x_from_g_par(g, kappa):
    c = (g + kappa) / (2 + kappa)
    return 0.5 + np.sqrt(2) * c / np.sqrt(1 - c * c)


def solve_kappa(g, G):
    """All positive kappa (with x) compatible with a signed g_par and g_perp."""
    A, B = G - 2, 2 * G - g - 2
    roots = np.roots([-4 * (2 - g), A * A - 2 * (2 - g) * (2 + g),
                      2 * A * B, B * B])
    found = []
    for root in roots:
        k = root.real
        if (abs(root.imag) < 1e-9 and k > 0 and A * k + B > 0
                and g < 2 and g + 2 + 2 * k > 0):
            found.append((k, x_from_g_par(g, k)))
    return found


# Formulas and relation against diagonalization
for kappa in (1.0, 0.8, 0.5):
    for x in (-6, -2, -0.7, 0, 0.3, 0.9, 1.7, 4):
        g, G = numeric_g(x, kappa)
        assert np.allclose((g, G), formula_g(x, kappa), atol=1e-7)
        conic = (((2 + kappa) * G - g - 2 - 2 * kappa)**2
                 - 2 * kappa**2 * (g + 2 + 2 * kappa) * (2 - g))
        assert abs(conic) < 1e-7
        if kappa == 1.0:
            assert abs(residual(g, G)) < 1e-7
        else:
            assert abs(residual(g, G)) > 1e-3

# Special points for kappa = 1
step = 1e-4
slopes = (np.array(numeric_g(step)) - np.array(numeric_g(-step))) / (2 * step)
assert np.allclose(slopes, (16 / 9, 8 / 9), atol=1e-6)
x_zero = brentq(lambda x: numeric_g(x)[0], 0.2, 1.9)
peak = minimize_scalar(lambda x: -numeric_g(x)[1], bounds=(0.5, 3),
                       method="bounded", options={"xatol": 1e-7})
assert abs(x_zero - 1) < 1e-6
assert abs(peak.x - 1.5) < 1e-4 and abs(-peak.fun - 1 - np.sqrt(3)) < 1e-8
assert np.allclose(numeric_g(1e4), (2, 2), atol=1e-3)
assert np.allclose(numeric_g(-1e4), (-4, 0), atol=1e-3)

# Five electrons with repulsion in the t2g Fock space
zeta, delta = 0.40, 0.10
U, J = 2.0, 0.3
lower, sign_z = np.array([[0, 1], [0, 0]]), np.diag([1, -1])
annihilate = []
for p in range(6):
    op = np.eye(1)
    for q in range(6):
        op = np.kron(op, sign_z if q < p else lower if q == p else np.eye(2))
    annihilate.append(op)
create = [op.T for op in annihilate]
number = np.diag(sum(c @ a for c, a in zip(create, annihilate)))
five = np.where(np.isclose(number, 5))[0]


def many_body(matrix):
    total = sum(matrix[p, q] * create[p] @ annihilate[q]
                for p in range(6) for q in range(6))
    return total[np.ix_(five, five)]


repulsion = np.zeros((64, 64))
for i in range(3):
    for j in range(3):
        if i == j:
            terms = [(i, i, i, i, U)]
        else:
            terms = [(i, j, i, j, U - 2 * J), (i, j, j, i, J),
                     (i, i, j, j, J)]
        for p, q, k, n, value in terms:
            for s in range(2):
                for t in range(2):
                    repulsion += 0.5 * value * (
                        create[2 * p + s] @ create[2 * q + t]
                        @ annihilate[2 * n + t] @ annihilate[2 * k + s])
repulsion = repulsion[np.ix_(five, five)]
assert len(five) == 6
assert np.allclose(repulsion, repulsion[0, 0] * np.eye(6), atol=1e-10)
h_one, moments_one = one_electron(delta, zeta)
H_five = many_body(h_one) + repulsion
M_five = [many_body(q) for q in moments_one]
E_five, V_five = np.linalg.eigh(H_five)
x_ex = delta / zeta
g_ex, G_ex = doublet_g(V_five[:, :2], M_five)
assert np.allclose((g_ex, G_ex), formula_g(x_ex), atol=1e-7)

# One-electron levels and weights of the example
S_ex = np.sqrt(4 * x_ex**2 - 4 * x_ex + 9)
mean = (delta + zeta / 2) / 2
levels_formula = np.sort([mean + zeta * S_ex / 4, mean - zeta * S_ex / 4,
                          -zeta / 2])
levels, orbitals = np.linalg.eigh(h_one)
assert np.allclose(levels[::2], levels_formula, atol=1e-10)
a_ex, b_ex = amplitudes(x_ex)
weight_xy = np.sum(abs(orbitals[:2, 4:6])**2) / 2
assert abs(weight_xy - a_ex**2) < 1e-10

# Splitting of the five-electron ground doublet in a field of 1 T
mu_B = constants.physical_constants["Bohr magneton in eV/T"][0]
splitting = []
for axis, g_value in ((2, g_ex), (0, G_ex)):
    E = np.linalg.eigvalsh(H_five + mu_B * M_five[axis])
    splitting.append(E[1] - E[0])
    assert abs(splitting[-1] / (abs(g_value) * mu_B) - 1) < 1e-6

# First-order effect of e_g mixing on the relation
far = 1e5
for x in (-3, -1, 0.5, 1, 2, 3):
    a, b = amplitudes(x)
    expected = -8 * np.sqrt(2) * a * (np.sqrt(2) * a - b)**3
    assert abs(residual(*numeric_g(x, e_g=far)) * far - expected) < 5e-3
assert np.allclose(numeric_g(0, e_g=7.5), (-2, 2), atol=1e-7)

print(f"zeta = {zeta:.2f} eV, delta = {delta:.2f} eV, x = {x_ex:.3f}")
print(f"repulsion U = {U:.2f} eV, J = {J:.2f} eV (five-electron check)")
print(f"S = {S_ex:.5f}, (2x-1)/S = {(2*x_ex-1)/S_ex:.5f}")
print("pair energies (eV):", " ".join(f"{e:.5f}" for e in levels[::2]))
print("five-electron excitations (eV):",
      " ".join(f"{e - E_five[0]:.5f}" for e in E_five[2::2]))
print(f"hole weights: xy {a_ex**2:.5f}, xz/yz {b_ex**2:.5f}")
print(f"example g_par = {g_ex:.5f}, |g_perp| = {G_ex:.5f}")
print(f"example relation residual below 1e-7: {abs(residual(g_ex,G_ex))<1e-7}")
print(f"splitting at 1 T (eV): parallel {splitting[0]:.4e},"
      f" perpendicular {splitting[1]:.4e}")
print("table, kappa = 1: x, g_par, |g_perp|, xy hole weight")
for x in (-5, -2, -1, -0.5, 0, 0.25, 0.5, 1, 1.5, 2, 5):
    g, G = numeric_g(x)
    print(f"  {x:6.2f} {g + 0.0:9.4f} {G:8.4f} {amplitudes(x)[0]**2:8.4f}")
print(f"slopes at x = 0: g_par {slopes[0]:.5f}, |g_perp| {slopes[1]:.5f}")
print(f"g_par = 0 at x = {x_zero:.4f}")
print(f"largest |g_perp| = {-peak.fun:.5f} at x = {peak.x:.4f}")

# Synthetic g values with reduced orbital moment, then inversion
kappa_true = 0.8
g_syn, G_syn = numeric_g(x_ex, kappa_true)
print(f"synthetic pair: kappa = {kappa_true}, x = {x_ex:.3f}:"
      f" |g_par| = {abs(g_syn):.5f}, |g_perp| = {G_syn:.5f}")
recovered = False
for g in (-abs(g_syn), abs(g_syn)):
    G_pred = numeric_g(x_from_g_par(g, 1.0))[1]
    print(f"  g_par = {g:+.5f}: kappa=1 predicts |g_perp| = {G_pred:.5f},"
          f" R = {residual(g, G_syn):+.5f}")
    for k, x in solve_kappa(g, G_syn):
        assert np.allclose(numeric_g(x, k), (g, G_syn), atol=1e-6)
        recovered |= abs(k - kappa_true) < 1e-6 and abs(x - x_ex) < 1e-6
        print(f"    inversion: kappa = {k:.5f}, x = {x:.5f}")
assert recovered

# Full independent-electron d shell with finite e_g energy
D = 3.0
print(f"full d shell, e_g at D = {D:.2f} eV, zeta = {zeta:.2f} eV, kappa = 1")
for d in (-0.4, 0.0, 0.1, 0.4, 0.8):
    x = d / zeta
    g, G = numeric_g(x, e_g=D / zeta)
    a, b = amplitudes(x)
    first = -8 * np.sqrt(2) * zeta / D * a * (np.sqrt(2) * a - b)**3
    print(f"  delta = {d:+.2f} eV: g_par = {g:+.4f}, |g_perp| = {G:.4f},"
          f" R = {residual(g, G) + 0.0:+.5f}, first order {first + 0.0:+.5f}")
    for k, x_app in solve_kappa(g, G):
        assert np.allclose(numeric_g(x_app, k), (g, G), atol=1e-6)
        print(f"    apparent kappa = {k:.4f}, apparent x = {x_app:.4f}")

g_free = abs(constants.physical_constants["electron g factor"][0])
g, G = numeric_g(x_ex, g_s=g_free)
print(f"spin factor {g_free:.5f}: g_par = {g:.5f}, |g_perp| = {G:.5f},"
      f" R = {residual(g, G):+.5f}")
print("OK")
```

It prints:

```
zeta = 0.40 eV, delta = 0.10 eV, x = 0.250
repulsion U = 2.00 eV, J = 0.30 eV (five-electron check)
S = 2.87228, (2x-1)/S = -0.17408
pair energies (eV): -0.20000 -0.13723 0.43723
five-electron excitations (eV): 0.57446 0.63723
hole weights: xy 0.41296, xz/yz 0.58704
example g_par = -1.52223, |g_perp| = 2.21854
example relation residual below 1e-7: True
splitting at 1 T (eV): parallel 8.8113e-05, perpendicular 1.2842e-04
table, kappa = 1: x, g_par, |g_perp|, xy hole weight
   -5.00   -3.9055   0.3837   0.0158
   -2.00   -3.6112   0.8259   0.0648
   -1.00   -3.1828   1.2425   0.1362
   -0.50   -2.7321   1.5774   0.2113
    0.00   -2.0000   2.0000   0.3333
    0.25   -1.5222   2.2185   0.4130
    0.50   -1.0000   2.4142   0.5000
    1.00    0.0000   2.6667   0.6667
    1.50    0.7321   2.7321   0.7887
    2.00    1.1828   2.6977   0.8638
    5.00    1.8620   2.3780   0.9770
slopes at x = 0: g_par 1.77778, |g_perp| 0.88889
g_par = 0 at x = 1.0000
largest |g_perp| = 2.73205 at x = 1.5000
synthetic pair: kappa = 0.8, x = 0.250: |g_par| = 1.28742, |g_perp| = 1.94002
  g_par = -1.28742: kappa=1 predicts |g_perp| = 2.31190, R = -2.72613
    inversion: kappa = 0.80000, x = 0.25000
  g_par = +1.28742: kappa=1 predicts |g_perp| = 2.67750, R = -2.41725
    inversion: kappa = 0.24874, x = 1.82284
full d shell, e_g at D = 3.00 eV, zeta = 0.40 eV, kappa = 1
  delta = -0.40 eV: g_par = -2.9593, |g_perp| = 1.4155, R = -0.01480, first order +0.03767
    apparent kappa = 0.9990, apparent x = -0.7215
  delta = +0.00 eV: g_par = -2.0000, |g_perp| = 2.0000, R = -0.00000, first order -0.00000
    apparent kappa = 1.0000, apparent x = 0.0000
  delta = +0.10 eV: g_par = -1.6581, |g_perp| = 2.1595, R = -0.00754, first order -0.00281
    apparent kappa = 0.9995, apparent x = 0.1817
  delta = +0.40 eV: g_par = -0.6270, |g_perp| = 2.4983, R = -0.24359, first order -0.23704
    apparent kappa = 0.9822, apparent x = 0.6697
  delta = +0.80 eV: g_par = +0.1189, |g_perp| = 2.5298, R = -1.15044, first order -1.18443
    apparent kappa = 0.8909, apparent x = 1.0272
spin factor 2.00232: g_par = -1.52264, |g_perp| = 2.21950, R = +0.00941
OK
```
